Why equal phase energies do not guarantee a diverging permittivity

## Two equal minima with finite stiffness

Consider a film whose energy density depends on one polarization P, and suppose that a nonpolar state at P = 0 and polar states at P = ±P₀ have the same energy. The simplest sixth-order polynomial with this property is

f(P) = (c/6) P² (P² − P₀²)², with c > 0.

It is nowhere negative and vanishes at P = 0 and P = ±P₀, so these three points are minima of equal energy. Their curvatures can be read off. Close to P = 0 the bracket is P₀⁴, and

f ≈ (c P₀⁴/6) P², so f''(0) = c P₀⁴/3.

Close to the polar minimum, write P = P₀ + u with small u. Then P² − P₀² ≈ 2P₀u, and

f ≈ (c/6) P₀² (2P₀u)² = (2c P₀⁴/3) u², so f''(P₀) = 4c P₀⁴/3.

Both curvatures are positive. The energies are equal, yet each state resists a small change of polarization with a finite stiffness, and the polar state is four times as stiff as the nonpolar one.

This matters for memory capacitors based on hafnia and zirconia, where composition, strain, thickness and temperature can bring a nonpolar and a polar phase close in energy. The permittivity may well rise near such a boundary. In the model used here it rises because the curvature of the occupied minimum falls. Equality of the energies is a different condition, and it sets no value for that curvature.

## What permittivity measures

The general sixth-order Landau energy density, in a field E, is

g(P) = aP²/2 + bP⁴/4 + cP⁶/6 − EP, with c > 0.

Its zero-field part is f(P). The polarization is uniform and lies along one axis, the strain is fixed, and the electrodes are ideal, so that E is the voltage divided by the film thickness. Responses not contained in P are collected in a constant background permittivity ε_b, so the electric displacement is D = ε₀ε_b E + P.

A state in equilibrium with the field satisfies f'(P) = E. Differentiating with respect to E gives f''(P) dP/dE = 1. With K = f''(P) at the occupied minimum, the small-signal relative permittivity is therefore

ε = (1/ε₀) dD/dE = ε_b + χ, χ = 1/(ε₀K).

An energy difference compares the depths of two separate minima. The permittivity depends on the shape of one of them. A small alternating voltage explores the bottom of the occupied well and does not register how deep the other well is.

## Curvature along a path through the boundary

At zero field the stationary points obey P(a + bP² + cP⁴) = 0. Since f'' = a + 3bP² + 5cP⁴, the nonpolar state has

K_n = a.

Solving the quadratic for P² gives the polar minimum

P_s² = (−b + s)/(2c), s = √(b² − 4ac).

To find its curvature, substitute a = −bP_s² − cP_s⁴ into f'':

K_p = 2bP_s² + 4cP_s⁴ = 2P_s² (b + 2cP_s²) = 2P_s² s,

where the last step uses 2cP_s² = −b + s. For b < 0 this becomes K_p = s(|b| + s)/c.

Now hold b < 0 and c fixed and let composition or temperature change a. The energy gap ΔG = f(P_s) − f(0) varies as

dΔG/da = P_s²/2,

because f'(P_s) = 0 removes the contribution from the shift of P_s. The gap thus grows with a: the polar phase is stable at small a and the nonpolar phase at large a.

Approaching the boundary from the nonpolar side means lowering a, which lowers K_n directly. Approaching from the polar side means raising a, which lowers s and hence K_p. The equilibrium permittivity rises towards the boundary from both sides. This is the enhancement within the model, and reduced local curvature is its cause there.

The location of the boundary follows from the opening example. Regarded as a polynomial in y = P², f has a root at y = 0. Equal energy at a polar minimum adds a root at y = P₀² where the slope also vanishes, that is, a double root. The factorized form is therefore the general case of coexistence in this model. Expanding it,

f = (c/6)(P₀⁴P² − 2P₀²P⁴ + P⁶),

and matching coefficients gives a₀ = cP₀⁴/3 and b = −4cP₀²/3. Eliminating P₀,

P₀² = 3|b|/(4c), a₀ = 3b²/(16c).

At the boundary K_n = a₀ and K_p = 4a₀. The susceptibility χ of the equilibrium state jumps by a factor of four there, but it does not diverge.

The choice of path matters too. Suppose the tuning changes b and leaves a and c alone. Coexistence is then reached at b = −√(16ac/3), but K_n = a has not moved. The nonpolar phase arrives at the boundary with no enhancement whatever. An increase on the nonpolar side requires that a itself falls.

## The barrier sets the curvature

The coefficients a, b and c are less tangible than the barrier W between the two phases. At coexistence, with y = P²,

df/dy = (c/6)(y − P₀²)(3y − P₀²).

The first factor marks the polar minimum and the second the barrier top, at y = P₀²/3. Inserting this value,

W = (c/6)(P₀²/3)(2P₀²/3)² = 2cP₀⁶/81.

Hence c = 81W/(2P₀⁶), and a₀ = cP₀⁴/3 becomes

a₀ = 27W/(2P₀²), χ_n = 2P₀²/(27ε₀W).

For a given polar-phase polarization, a low barrier means a shallow nonpolar well and a large permittivity. Two materials can both sit at equal phase energies and differ widely in permittivity because their barriers differ.

The separate roles of barrier and energy gap appear close to coexistence. There dΔG/da = P₀²/2, so to first order a − a₀ = 2ΔG/P₀². Adding a₀ and multiplying by P₀²,

K_n P₀² ≈ 27W/2 + 2ΔG,

with W and P₀ taken at coexistence. Tuning the energies to equality removes the second term and leaves the first. The error is of second order in a − a₀, as the numerical test confirms.

## Where the curvature does vanish

For b < 0 each minimum has its own limit of stability, and neither coincides with equal energies.

The nonpolar minimum is lost at a = 0. There P_s² = |b|/c, and

ΔG = (b²/c²)(−|b|/4 + |b|/6) = −|b|³/(12c²).

With |b| = 4cP₀²/3 this is −16cP₀⁶/81 = −8W. When the nonpolar curvature reaches zero, the polar phase already lies eight coexistence barriers lower. The very large nonpolar permittivity just before this point belongs to a metastable state.

The polar minimum is lost at s = 0, which means a = b²/(4c) = 4a₀/3 and P_s² = |b|/(2c). Then

ΔG = P_s² [b²/(8c) − b²/(8c) + b²/(24c)] = |b|³/(48c²) = 2W.

These limits also show how much is gained by tuning. Between the first appearance of the polar minimum, a = 4a₀/3, and coexistence, a = a₀, the nonpolar susceptibility grows by a factor of 4/3. On the other side, s falls from |b| at a = 0 to |b|/2 at a = a₀, so K_p falls from 2b²/c to 3b²/(4c), and the polar susceptibility grows by 8/3. These factors hold for fixed b and c, whatever the barrier.

The case b ≥ 0 is different. A polar state then exists for a < 0 and merges continuously with the nonpolar one at a = 0, so the boundary is itself the point of vanishing curvature. On the nonpolar side K_n = a. On the polar side with b > 0, expanding for small |a| gives s ≈ b + 2|a|c/b, hence P_s² ≈ |a|/b and K_p ≈ 2|a|. For b = 0, s = 2√(|a|c) and P_s² = √(|a|/c), which gives K_p = 4|a|. In both cases the mean-field permittivity diverges at the boundary.

The two regimes join smoothly. As b approaches zero from below at fixed c, a₀ falls as b², so χ_n at coexistence grows as 1/b². At the same time P₀² falls as |b| and W as |b|³: the minima move together and the barrier between them disappears. A large nonpolar permittivity at the boundary thus signals a small ratio W/P₀². A nearly continuous transition is one way to obtain it, since this ratio falls as b².

## How large the effect is

Take three model landscapes with equal phase energies and the same P₀ = 0.20 C/m², but with barriers of 20, 10 and 5 MJ/m³. The background is ε_b = 5. These are round model parameters, not a fit to hafnia. For the middle barrier,

χ_n = 2 × (0.20)² / (27 × 8.854×10⁻¹² × 10⁷) = 33.5,

so the nonpolar permittivity is 38.5. The polar susceptibility is a quarter of χ_n, 8.4, and the polar permittivity is 13.4. The three cases compare as follows:

- W = 20 MJ/m³: nonpolar 21.7, polar 9.2
- W = 10 MJ/m³: nonpolar 38.5, polar 13.4
- W = 5 MJ/m³: nonpolar 71.9, polar 21.7

The energy difference is zero in every row, yet the nonpolar permittivity more than triples.

For a film 5 nm thick, the equivalent oxide thickness is the thickness of SiO₂, with permittivity 3.9, that has the same capacitance per area. In the middle case it is 3.9 × 5 nm / 38.5 = 0.51 nm. The other two give 0.90 nm and 0.27 nm for the high and low barrier.

Now sweep a through the boundary with b and c of the middle landscape. The nonpolar permittivity is 30.7 at a = 1.3a₀, 35.4 at 1.1a₀ and 38.5 at a₀. Just beyond, the equilibrium state is polar: its permittivity is 13.4 at a₀ and has fallen to 12.0 at 0.9a₀. A scan of the equilibrium state from a = −a₀ to 3a₀ rises up to the boundary and falls after it. Its largest value, 38.4, is at the first scanned point on the nonpolar side.

If the film stays in the nonpolar state after the boundary has been crossed, its permittivity continues to climb, to 71.9 at 0.5a₀ and about 340 at 0.1a₀. At the latter point the polar phase is lower by 71 MJ/m³, about seven barriers. The mirror image occurs at 1.3a₀, where the metastable polar state has a permittivity of 39.3, above that of the stable nonpolar state, because its own stability limit at 1.33a₀ is near. Along this sweep, the permittivity of each state grows as its own stability limit is approached, and equality of the energies is not needed for that.

The relation between curvature, barrier and gap can be checked by hand at a = 1.1a₀, where ΔG = 6.57 MJ/m³. The barrier term is 27W/2 = 135 MJ/m³ and the gap term 2ΔG = 13 MJ/m³. Their sum divided by P₀² is 3.70×10⁹ V m/C, against a = 3.71×10⁹ V m/C. Removing the gap completely would lower the curvature by about a tenth. The check's output lists the permittivities and gaps along the sweep.

## The price in field range

A memory capacitor works at a finite voltage, and a soft well is also easily left. At coexistence, any nonzero field makes the polar state along the field the lower one: to leading order its energy falls by EP₀, while that of the nonpolar state falls by E²/(2a₀), which is of second order. The nonpolar state is then metastable, held by the remaining barrier.

That barrier disappears when f'' = 0 on the nonpolar branch. With x = P²/P₀², bP₀² = −4a₀ and cP₀⁴ = 3a₀, the condition a₀ + 3bP² + 5cP⁴ = 0 becomes

1 − 12x + 15x² = 0, x = (6 − √21)/15,

where the smaller root is the one reached first from P = 0. The corresponding field is

E_up = aP + bP³ + cP⁵ = a₀P₀ √x (1 − 4x + 3x²) = 0.199 a₀P₀.

Multiplying by ε₀χ_n = 1/a₀ gives

ε₀ χ_n E_up = 0.199 P₀.

At coexistence, with P₀ given, the product of susceptibility and field range is fixed. Halving the barrier doubles χ_n and halves E_up.

In the example E_up is 269, 135 and 67 MV/m for the barriers of 20, 10 and 5 MJ/m³. A voltage of 0.50 V across 5 nm is 100 MV/m. The first two landscapes keep a nonpolar minimum at this field; the third does not, and its attractive permittivity of 71.9 is not available over the full voltage. For P₀ = 0.20 C/m², the product rule limits the zero-field susceptibility of a nonpolar state that is to survive up to 100 MV/m: χ_n can be at most 33.5 × 134.6/100 = 45, which means a zero-field permittivity of about 50. This is an upper bound within the model at coexistence, since thermal escape and nucleation at defects would end the nonpolar state at lower fields.

Bias also changes the curvature before the limit is reached. For the middle landscape at 100 MV/m, the nonpolar branch has P = 0.0332 C/m². The negative term 3bP² outweighs the positive 5cP⁴, K falls, and the small-signal permittivity rises from 38.5 to 54.2. The stored charge does not rise in that proportion, because it accumulates over the whole voltage ramp. The charge density is P + ε₀ε_bE = 0.0332 + 0.0044 = 0.0376 C/m². Divided by ε₀E, it corresponds to an average permittivity of 42.5. This average, not the value under bias, determines the charge available to the cell.

## What to do about it

**Screen for curvature as well as for energy.** A calculated energy difference near zero says that two phases compete. To estimate the permittivity, compute the second derivative of the energy with respect to P at each minimum, with the other internal coordinates relaxed at each P, and convert it to a susceptibility. If P contains only the ionic polarization, formed from the displacements and the Born effective charges, and the energy is computed with the electrons relaxed at zero field, add the electronic permittivity as the background. If P is the total polarization, with the electrons relaxed as well, add only 1 for the vacuum, because the electronic response is already included. Alternatively, compute the full dielectric response of each phase. If only the barrier, P₀ and the background are known, ε_b + 2P₀²/(27ε₀W) gives an estimate for the nonpolar phase at coexistence, provided that a sixth-order polynomial in P describes the path between the phases.

**For a capacitor that must not switch, stay on the nonpolar side.** In this model, with b < 0, the equilibrium permittivity just on the nonpolar side of the boundary exceeds that just on the polar side, and a small offset costs little. At a = 1.1a₀ the permittivity is 35.4 instead of 38.5. In return the nonpolar state remains the lower one up to a field of roughly ΔG/P₀ = 6.57 MJ/m³ / 0.20 C/m² = 33 MV/m. This estimate neglects the small induced energies. Protection up to 100 MV/m would need, by the same estimate, a gap near 20 MJ/m³. Comparing the two minima of g in the field itself, which includes the induced energies, gives a somewhat smaller value: about 17.5 MJ/m³, reached at a = 1.28a₀. This offset takes up most of the range, from a₀ to 4a₀/3, in which a metastable polar minimum exists at zero field, and it is no longer cheap: the zero-field permittivity falls to about 31, and the average permittivity over the ramp to 100 MV/m falls from 42.5 to about 32.

**Measure charge over the working voltage.** A capacitance taken with a small signal at one bias gives the local permittivity at that bias, and the curvature only after the background has been subtracted. Integrating the current over the full swing, in both directions and with leakage subtracted, gives the charge that is stored and returned. Start from the nonpolar state and record the first cycle: charge that does not come back at zero voltage is a warning that the film has switched. Later cycles can look closed again, because a film left in the polar state stays there if the amplitude is too small to switch it back. Charge that does come back is no proof that the film stayed nonpolar. At a = 1.4a₀ in the middle landscape, for example, the polar state exists only above 37 MV/m. It becomes the lower state above 143 MV/m, and the nonpolar minimum is lost at 227 MV/m. A film driven hard enough to switch, which here means well beyond 100 MV/m, returns its polarization at zero voltage, and the switching shows as a gap between the rising and falling branches of the loop.

**Treat mixed films separately.** If fixed columns of the two phases stand side by side between the electrodes, their permittivities add in proportion to area. Equal areas in the middle landscape give (38.5 + 13.4)/2 = 25.9, less than the pure nonpolar film. A mixture of this kind cannot exceed its better component. If a mixed film has a higher permittivity than either phase at the same composition, temperature and bias, fixed columns cannot explain it. Phase fractions or domain walls that move with the field are one possible cause. Such motion can add to the capacitance, but it is not a local curvature, and its frequency dependence, loss and endurance have to be examined in their own right.

The model has one polarization coordinate. In hafnia and zirconia the phases also differ in other lattice displacements and in strain, and thin films have imperfect electrodes and interface layers. These can change the barrier, the curvatures and the factor of four between them. The distinction drawn here does not rest on those numbers: the relative depth of two minima and the curvature of either one are separate properties of an energy landscape, and a capacitor design needs both.

Computed values

```
polar-phase polarization at coexistence P0 = 0.20 C/m^2
background permittivity = 5.0
film thickness = 5.0 nm, voltage = 0.50 V
field in film = 100.0 MV/m
SiO2 permittivity for equivalent thickness = 3.9
Equal energies, barrier W = 20 MJ/m^3:
  a0 = 6.7500e+09 V m/C, b = -6.7500e+11 V m^5/C^3
  c = 1.2656e+13 V m^9/C^5
  susceptibility: nonpolar 16.73, polar 4.18
  permittivity: nonpolar 21.73, polar 9.18
  equivalent oxide thickness, nonpolar = 0.897 nm
  nonpolar stability limit E_up = 269.2 MV/m
Equal energies, barrier W = 10 MJ/m^3:
  a0 = 3.3750e+09 V m/C, b = -3.3750e+11 V m^5/C^3
  c = 6.3281e+12 V m^9/C^5
  susceptibility: nonpolar 33.46, polar 8.37
  permittivity: nonpolar 38.46, polar 13.37
  equivalent oxide thickness, nonpolar = 0.507 nm
  nonpolar stability limit E_up = 134.6 MV/m
Equal energies, barrier W = 5 MJ/m^3:
  a0 = 1.6875e+09 V m/C, b = -1.6875e+11 V m^5/C^3
  c = 3.1641e+12 V m^9/C^5
  susceptibility: nonpolar 66.93, polar 16.73
  permittivity: nonpolar 71.93, polar 21.73
  equivalent oxide thickness, nonpolar = 0.271 nm
  nonpolar stability limit E_up = 67.3 MV/m
Sweep of a for W = 10 MJ/m^3 (gap = polar minus nonpolar energy):
  a/a0 = 2.0: permittivity nonpolar 21.73, no polar minimum
  a/a0 = 1.3: permittivity nonpolar 30.74, polar 39.27, gap 18.342 MJ/m^3
  a/a0 = 1.1: permittivity nonpolar 35.42, polar 15.58, gap 6.572 MJ/m^3
  a/a0 = 1.0: permittivity nonpolar 38.46, polar 13.37, gap 0.000 MJ/m^3
  a/a0 = 0.9: permittivity nonpolar 42.18, polar 12.01, gap -6.911 MJ/m^3
  a/a0 = 0.5: permittivity nonpolar 71.93, polar 9.43, gap -37.264 MJ/m^3
  a/a0 = 0.1: permittivity nonpolar 339.64, polar 8.33, gap -71.085 MJ/m^3
largest equilibrium permittivity in scan = 38.43 at a/a0 = 1.001
gap/W where nonpolar minimum is lost = -8.000
gap/W where polar minimum is lost = 1.999
nonpolar susceptibility gain, a = 4a0/3 to a0: 1.333
polar susceptibility gain, a = 0 to a0: 2.667
b > 0: polar curvature/|a| at a = -0.001 a0: 2.000
b = 0: polar curvature/|a| at a = -0.001 a0: 4.000
W = 10 MJ/m^3, a = a0, bias 100 MV/m, nonpolar branch:
  P = 0.0332 C/m^2, permittivity = 54.19
E_up/(a0 P0) = 0.1994
```
